\section*{Metal thickness per cycle in surface-limited redox replacement, part 2}

A film of a noble metal P grows in cycles. About one atomic layer of a sacrificial metal M is deposited, then dissolves at open circuit, and its electrons reduce P ions. The task is to find the thickness $h$ of P added per cycle.

The surface of P has $\sigma$ atoms per unit area, and M covers it with $\theta$ atoms per surface atom, so $\Gamma=\theta\sigma$ is the number of M atoms per area. The number of P atoms deposited per area is $N_P$. The electrons released per M atom, needed per P atom and taken per side event are $m$, $p$ and $n$. A fraction $x$ of M stays buried. The film is dense, with atomic volume $\Omega$ and layer spacing $d=\sigma\Omega$, and the true area equals the geometric area. For a face-centred cubic metal with lattice constant $a$, $\Omega=a^3/4$ and $d_{111}=a/\sqrt3$. Lengths are in nm, charges in $\mu$C/cm$^2$ and potentials in V; $e>0$ is the elementary charge.

The efficiency $\eta$ is the number of electrons stored in retained P atoms, divided by the number the M layer could release. The share of all consumed electrons that goes to P is $\phi$. The charge of the M layer is $Q$, and $C\Delta E$ is that of a double layer with capacitance $C$ per area for a potential rise $\Delta E$. The results needed are
\begin{equation}
h=\eta\,\frac mp\,\theta d,\qquad
\eta=\phi(1-x+\kappa),\qquad
\kappa=\frac{C\Delta E}{Q},\qquad Q=me\theta\sigma,
\label{eq:recap}
\end{equation}
and, for steady transport through a common diffusion layer of thickness $\delta$,
\begin{equation}
\phi=\frac{p\,c_PD_P}{p\,c_PD_P+n\,c_{\rm s}D_{\rm s}} .
\label{eq:recapphi}
\end{equation}
Here $c_P$, $c_{\rm s}$ are the concentrations of P ions and side reactant outside the layer, and $D_P$, $D_{\rm s}$ their diffusion constants. This $\phi$ does not depend on $\delta$, and so not on stirring (part (d)). The simple model sets $\kappa=0$.

If a fraction $q$ of all reduction events belongs to the side reaction,
\begin{equation}
\phi=\frac{p(1-q)}{p(1-q)+nq}.
\label{eq:phiq}
\end{equation}

\subsection*{(g) The thickness per cycle}

Platinum grows on Pt(111) from a chloride complex of Pt(IV), with a copper monolayer as M. Take $m=2$, $p=4$, $\theta=1$, $x=0.02$ and the lattice constant 0.392 nm. The solution contains 0.2 mM platinum and 0.005 mM residual oxygen, which takes $n=4$ electrons per molecule. The diffusion constants are $1\times10^{-5}$ and $2\times10^{-5}$ cm$^2$/s. Find $h$ in the simple model and the number of cycles for 5 nm. Repeat the calculation for a Pt(II) bath, and for a Pt(IV) bath saturated with air (0.25 mM oxygen).

\textbf{Solution.} The geometry gives $\sigma=15.03$ nm$^{-2}$ and $d=0.2263$ nm. The copper layer holds $Q=481.6\ \mu$C/cm$^2$. In Eq.~\eqref{eq:recapphi} the common factor $10^{-5}$ cm$^2$/s cancels:
\begin{equation}
\phi=\frac{4(0.2)(1)}{4(0.2)(1)+4(0.005)(2)}
=\frac{0.80}{0.84}=0.952 .
\end{equation}
With $\kappa=0$, $\eta=0.952\times0.98=0.933$, and
\begin{equation}
h=0.933\times\frac24\times0.2263\ {\rm nm}
=0.106\ {\rm nm}=106\ {\rm pm}.
\end{equation}
This is 0.467 of a layer. Without losses it would be half a layer, or 0.113 nm. A platinum thickness of 5 nm needs $5/0.1056=47.3$, hence 48 cycles. If the buried copper of part (j) is counted in the thickness, 46 cycles suffice.

For Pt(II), $p=2$. With all other inputs held fixed, including the platinum concentration and diffusion constant, $\phi=0.40/0.44=0.909$ and $h=0.202$ nm. Halving $p$ doubles the valence ratio, but the thickness rises by a factor of 1.91 and not 2. Each platinum ion now takes two electrons, while each oxygen molecule still takes four, so oxygen claims a larger share.

With air the Pt(IV) bath has $\phi=0.80/2.80=0.286$ and $h=0.032$ nm. The copper is still consumed, but most of its electrons reduce oxygen. A complete loss of copper is thus no proof of efficient replacement.

Nor does the thickness alone identify the ion. Since $h$ contains $\eta/p$, a value of 0.106 nm fits $p=4$ with $\eta=0.933$ and equally $p=2$ with $\eta=0.467$. Separating the two requires independent knowledge of the valence or of the losses.

\subsection*{(h) Dissolution rate and double layer}

The potential during replacement follows from the rates of all reactions. Does the yield depend on how fast copper dissolves? Use $C=30\ \mu$F/cm$^2$ and a rise from 0.30 to 0.70 V, and size the error of setting $\kappa=0$.

\textbf{Solution.} Let $q_M$ be the charge still held by replaceable copper, and $q_P$ and $q_{\rm s}$ the charges consumed so far by platinum and oxygen. Let $r$ be the dissolution current, and $i_P$ and $i_{\rm s}$ the magnitudes of the reduction currents, all per area. Dissolution leaves electrons in the electrode and lowers its potential, while reduction removes them and raises it:
\begin{equation}
\dot q_M=-r,\quad \dot q_P=i_P,\quad
\dot q_{\rm s}=i_{\rm s},\quad
C\dot E=i_P+i_{\rm s}-r .
\label{eq:ode}
\end{equation}
These equations imply
\begin{equation}
\frac{d}{dt}\left(q_P+q_{\rm s}+q_M-CE\right)
=i_P+i_{\rm s}-r-(i_P+i_{\rm s}-r)=0 .
\end{equation}
Initially $q_M=(1-x)Q$ and $q_P=q_{\rm s}=0$. If copper is exhausted at the end,
\begin{equation}
q_P+q_{\rm s}=(1-x)Q+C\Delta E .
\end{equation}
The rate $r$ has dropped out. If $i_P/i_{\rm s}$ also stays constant, platinum receives the fraction $\phi$ of this charge, which is the result in Eq.~\eqref{eq:recap}.

The ratio is constant as long as both reductions are limited by transport. This condition can fail near the end, when the potential approaches the region where platinum reduction slows down. It was tested by integrating Eq.~\eqref{eq:ode} with
\begin{equation}
r=k\,q_M e^{f(E-0.55)},\quad
i_P=\frac{i_P^{\rm lim}}{1+e^{f(E-0.75)}},\quad
i_{\rm s}=\frac{i_{\rm s}^{\rm lim}}{1+e^{f(E-0.85)}} ,
\end{equation}
where $E$ is in volts, $f=e/k_BT$ per volt, $T=298$ K and $\delta=20\ \mu$m. These rate laws are simple choices for a test of the charge balance, not a description of platinum electrochemistry.

For $k=1$, 10 and 100 s$^{-1}$, the platinum yields at 0.70 V spread by 0.13\% of their mean. Each agrees with the formula including $\kappa$ to within 0.6\%. The rate does change the potential. While dissolution balances the limiting currents, $kq_Me^{f(E-0.55)}$ is fixed, so at equal $q_M$ a tenfold larger $k$ lowers $E$ by $\ln10/f$, about 59 mV. The potential adjusts so that the current can flow, and the inventory decides how much charge flows in total. The platinum yield is independent of $k$ only while this potential stays below the region where the reductions slow down. With the same rate laws, 21\% of the copper is still left at 0.70 V for $k=0.01$ s$^{-1}$. When the copper is finally used up, the platinum share has fallen to 0.84 for $k=10^{-4}$ s$^{-1}$, and in the air-saturated bath from 0.286 to 0.23 for $k=0.01$ s$^{-1}$.

The double layer supplies $30\times0.40=12\ \mu$C/cm$^2$, so $\kappa=12/481.6=0.025$. Therefore
\begin{equation}
\eta=0.952\,(0.98+0.025)=0.957,\qquad
h=0.108\ {\rm nm}.
\end{equation}
The simple model is low by 2.5\%, relative to its own value. The integration with $k=10$ s$^{-1}$ also gives 0.108 nm.

The duration can be estimated from the limiting currents. With Faraday's constant $F$, $i_P^{\rm lim}=pFD_Pc_P/\delta=386\ \mu$A/cm$^2$. Oxygen adds 5\% of this, for a total of $405\ \mu$A/cm$^2$. The available charge is $0.98\times481.6+12=484\ \mu$C/cm$^2$, which lasts about 1.19 s at these steady currents. The extra uptake at the start of diffusion, treated in part (i), would shorten this to about 1.06 s, while slower surface kinetics would lengthen it. The integration reaches 0.70 V after 1.195 s.

If the electrode then remains in the solution until 20 s, the platinum amount grows by 1.1\% of its value at 0.70 V. Copper is practically exhausted at 0.70 V, so by the same charge balance almost all of this increase comes from further charging of the double layer as the potential continues to rise. Growth is self-limiting in practice because the double layer is the only source of electrons left. In these rate laws, which contain no further anodic process, the potential keeps rising by about 59 mV per decade of time, and the platinum amount by about 0.1\% per decade. An external cathodic current or a dissolved reducing agent would be such a source, and the limit would then be lost.

\subsection*{(i) The start of diffusion}

The formula for $\phi$ assumes steady transport, but fresh solution first fills the diffusion layer uniformly. How much material reaches the electrode in excess of the steady flux, and how far does this change $\phi$?

\textbf{Solution.} Let $c(y,t)$ be the concentration at distance $y$ from the electrode. It obeys $\partial_tc=D\,\partial_y^2c$ with $c(0,t)=0$, $c(\delta,t)=c_0$ and the initial value $c_0$ throughout the layer. Multiply the diffusion equation by $1-y/\delta$, integrate over the layer, and integrate the right side by parts:
\begin{align}
\frac{d}{dt}\int_0^\delta\!\left(1-\frac y\delta\right)c\,dy
&=D\left[\left(1-\frac y\delta\right)\partial_yc\right]_0^\delta
+\frac D\delta\int_0^\delta\partial_yc\,dy\nonumber\\
&=-D\,\partial_yc\big|_{y=0}+\frac{Dc_0}{\delta}.
\end{align}
The first term on the last line is minus the flux $J$ into the electrode. Calling the integral on the left $M_1(t)$, we have
\begin{equation}
J=\frac{Dc_0}{\delta}-\frac{dM_1}{dt}.
\end{equation}
Initially $M_1=c_0\delta/2$. In the steady state $c=c_0y/\delta$, and
\begin{equation}
M_1=c_0\delta\int_0^1(1-s)s\,ds
=c_0\delta\left(\frac12-\frac13\right)=\frac{c_0\delta}{6}.
\end{equation}
Integrating the flux over time therefore gives, once the profile has settled,
\begin{equation}
U(t)=\frac{Dc_0t}{\delta}+\frac{c_0\delta}{2}-\frac{c_0\delta}{6}
=c_0\left(\frac{Dt}{\delta}+\frac{\delta}{3}\right).
\label{eq:uptake}
\end{equation}

The slowest part of the transient has the spatial form $\sin(\pi y/\delta)$ and decays with the time constant $\delta^2/(\pi^2D)$. For platinum this is 0.04 s, short against the replacement time of about 1 s, so Eq.~\eqref{eq:uptake} applies. The extra amount $c_0\delta/3$ does not contain $D$. In relative terms it favours the slower species, here platinum.

A numerical solution of the diffusion equation, for the same available copper charge and without the double layer, gives $\phi=0.955$ instead of 0.952. The thickness rises by 0.3\%. The numerical $\phi$ agrees with the share calculated from Eq.~\eqref{eq:uptake} to within 0.1\%. The correction grows when the replacement is shorter. In the air-saturated bath the same charge is used up after 0.26 s, and Eq.~\eqref{eq:uptake} gives $\phi=0.325$ instead of 0.286, hence $h=0.036$ nm instead of 0.032 nm. Since the extra amount is proportional to $\delta$ while the steady flux falls as $1/\delta$, the share then depends on stirring; the independence found in part (d) holds only in the steady state.

\subsection*{(j) Other valences and buried copper}

Chloride can stabilize Cu(I). Let a share $y$ of the dissolving copper atoms leave with one electron fewer released. Separately, let a share $z$ of the reacting Pt(IV) ions take two electrons and escape as Pt(II). Find the effect of each on $h$. How much thickness does buried copper add?

\textbf{Solution.} On average a dissolving copper atom now releases $m-y$ electrons. With $\phi$ held fixed and $\kappa=0$,
\begin{equation}
N_P=\phi(1-x)\,\frac{m-y}{p}\,\Gamma .
\label{eq:low}
\end{equation}
The thickness changes by the factor $(m-y)/m$. For $y=0.10$ this is 0.95. If all copper left as Cu(I), the factor would be one half.

An escaping Pt(II) ion is a side event with $n=2$. Per reacting Pt(IV) ion, $p(1-z)$ electrons are stored in the film and $2z$ are lost. In a bath without other losses,
\begin{equation}
\phi=\frac{p(1-z)}{p(1-z)+2z}.
\end{equation}
For $z=0.05$ this is $3.8/3.9=0.974$. The loss is smaller than 5\% because an escaping ion wastes only half as many electrons as a deposited atom needs.

These counting rules were tested with random sequences of events for 400\,000 sacrificial atoms with $m=2$. Five cases covered $p$ from 1 to 4, side events with two or four electrons, and different shares of burial, low valence and side reactions. The largest deviation from Eq.~\eqref{eq:low}, with $\phi$ from the event share, was 0.17\%.

Buried copper contributes its own volume. With the bulk atomic volume $\Omega_{\rm Cu}$ from the lattice constant 0.361 nm,
\begin{equation}
h_{\rm Cu}=x\theta\sigma\Omega_{\rm Cu}=0.0035\ {\rm nm}.
\end{equation}
This is about 3\% of the platinum thickness. The atomic fraction of copper in the film is
\begin{equation}
\frac{x\theta}{\eta(m/p)\theta+x\theta}
=\frac{0.020}{0.467+0.020}=0.041 .
\end{equation}
It is twice the buried fraction because about two copper atoms are spent for each platinum atom. A measurement of total thickness includes $h_{\rm Cu}$, while $h$ in this text counts platinum alone.

\subsection*{(k) Many cycles and the real process}

Suppose that the true area, relative to the geometric area, is $1+rj$ in cycle $j=0,1,\dots,K-1$. Find the film thickness after $K$ cycles. For $r=0.005$, how far does it depart from $Kh$? Which assumptions matter most in practice?

\textbf{Solution.} If $\theta$ and $\eta$ stay constant, the copper inventory per geometric area is proportional to the true area. The mean thickness is then
\begin{equation}
h_K=h\sum_{j=0}^{K-1}(1+rj)
=h\left[K+\frac{rK(K-1)}2\right].
\end{equation}
The relative rise over a smooth film is $r(K-1)/2$. For 48 cycles it is $0.005\times47/2=0.12$, so the platinum thickness is 5.7 nm instead of 5.1 nm. A small growth of the area in each cycle thus accumulates. A straight line of thickness against cycle number is expected when area, coverage and efficiency all remain constant.

Copper underpotential layers and chloride complexes of platinum are used in real replacement processes. The concentrations, buried fraction, capacitance and roughening rate taken here are rough values for such a process, not data for a particular cell. A complete copper layer with $\theta=1$ in every cycle is an idealization. On a polycrystalline or rough surface the coverage should be measured, and an error in $\theta$ enters $h$ in the same proportion. Real cells can also break the assumption that oxygen remains at a low, fixed level. Of the losses sized here, this one is the largest: with air-saturated solution and transport-limited four-electron oxygen reduction, $h$ falls from 0.106 to 0.032 nm in the steady state, a loss of 70\% (66\% with the start-up correction of part (i)). Roughening changes the 48-cycle film by 12\%, and the double layer changes $h$ by 2.5\%. For the values of this example, excluding air therefore matters more than refining the double-layer correction. Once oxygen is down to 0.005 mM the two are comparable: its loss of about 5\% is matched by a double-layer charge of about $24\ \mu$C/cm$^2$, or $C\approx59\ \mu$F/cm$^2$, and a change in anion adsorption adds to that charge. The steady-state values behind these comparisons are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough typical values)
valences m, p, side n: 2, 4, 4
coverage theta: 1.00; buried fraction x: 0.020
lattice constants Pt, Cu: 0.392, 0.361 nm
Pt, residual O2, air O2: 0.2, 0.005, 0.25 mM
diffusion constants Pt, O2: 1.0e-05, 2.0e-05 cm2/s
diffusion layer: 20 um; T: 298 K
double layer: 30 uF/cm2
potential, start and stop: 0.30, 0.70 V
MAIN RESULT
surface density sigma: 15.029 nm^-2
layer spacing d: 0.2263 nm
atomic volume Omega of Pt: 0.01506 nm3
sacrificial charge Q: 481.6 uC/cm2
electron share phi: 0.9524
efficiency eta: 0.9333
Pt added per cycle: 0.4667 monolayer
ideal thickness, eta=1: 0.1132 nm/cycle
thickness h: 0.1056 nm/cycle = 105.6 pm/cycle
cycles for 5.0 nm: 48
PT(II) BATH, p=2
electron share: 0.9091; h: 0.2016 nm/cycle
thickness ratio to Pt(IV) bath: 1.9091
TESTS
largest event-count deviation: 0.173 %
open-circuit model h: 0.1083 nm/cycle
time to stop potential: 1.195 s
yield spread, rates 1 to 100 per s: 0.129 %
extra Pt from stop to 20 s: 1.11 %
NEGLECTED EFFECTS
double-layer charge: 12.0 uC/cm2
kappa: 0.0249; h with it: 0.1083 nm/cycle
relative rise from double layer: 2.54 %
air-saturated phi: 0.2857; h: 0.0317 nm/cycle
diffusion start-up phi: 0.9550
change of h from start-up: 0.27 %
buried Cu thickness: 0.00354 nm/cycle
buried Cu thickness relative to h: 3.35 %
buried Cu in film: 4.11 atomic %
Cu(I) share 0.10: h factor 0.9500
Pt(II) escape share 0.05: factor 0.9744
roughness growth: 0.005 per cycle
film, smooth: 5.070 nm; roughening: 5.665 nm
relative rise from roughening: 11.75 %
\end{verbatim}
